**Electronic conductivity minimum of an acceptor-doped oxide: numerical test**

The program tests \(\sigma_{\min}=2en_i\sqrt{\mu_n\mu_p}\) at \(P_{\min}=P_i(\mu_n/\mu_p)^2\), where \(n_i\) is the intrinsic carrier density, \(\mu_n\) and \(\mu_p\) are the electron and hole mobilities, and \(P_i\) is the oxygen pressure at which both carrier densities equal \(n_i\). The reference side finds the Fermi level from the site statistics of the vacancies, integrates the Fermi–Dirac distribution over parabolic bands, and minimises the conductivity over pressure. The program asserts that the value agrees with the formula to one part in a million and the position to one part in a thousand. It also asserts the mass-action law, the hyperbolic-cosine curve, the flank slopes of \(\mp1/4\), and the hundredfold shift in position when the acceptor density falls tenfold. Further assertions cover full charge neutrality, a crystal with too few acceptors to reach the minimum, hole trapping, the total conductivity with mobile vacancies, and the screening length. For rough parameters in the regime of acceptor-doped strontium titanate at 1000 K, the output shows \(\sigma_{\min}=9.16\times10^{-6}\) S/cm at \(2.1\times10^{-9}\) Torr. It also shows an ionic conductivity about 87 times larger, which hides this minimum in the total conductivity.

## Program and output

```python
"""
Result under test: in an acceptor-doped oxide with a fixed density V of doubly
charged oxygen vacancies, the electronic conductivity as a function of oxygen
pressure P has the minimum
    sigma_min = 2 e n_i sqrt(mu_n mu_p)   at   P_min = P_i (mu_n/mu_p)^2,
where n = p = n_i at P_i.
Symbols: n, p electron and hole densities; mu_n, mu_p, mu_v mobilities of
electrons, holes, vacancies; A acceptor density; N_O oxygen site density;
Nc, Nv effective band densities; g_red free energy to make a vacancy with both
electrons at the conduction band edge and oxygen at P0.
Units: cm^-3, eV, Torr, K, cm^2/Vs, S/cm. Energy zero: valence band edge.
The reference side solves for the Fermi level and integrates over the bands.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

e = const.e
kB = const.k / const.e                      # eV/K

# Rough, round model parameters (regime of acceptor-doped SrTiO3)
T = 1000.0
gap = 2.6
Nc = Nv = 1.2e21
mu_n, mu_p, mu_v = 0.12, 0.06, 5e-4
A = 1e19
N_O = 5e22
g_red = 4.6
P0 = 760.0
trap_depth = 1.0
eps_r = 100.0
film_nm = 20.0
P_air = 150.0
T_use, gap_use = 350.0, 3.0
kT = kB * T

# ---------- reference side: statistics from the definitions ----------
t_grid = np.linspace(0.0, 7.0, 281)
dt = t_grid[1] - t_grid[0]


def fermi_integral(eta):
    """Normalised Fermi-Dirac integral of order 1/2, with energy = t^2."""
    f = 2 * t_grid**2 / (np.exp(t_grid**2 - eta) + 1)
    return 2 / np.sqrt(np.pi) * dt * (f.sum() - 0.5 * (f[0] + f[-1]))


def carriers(EF):
    return (Nc * fermi_integral((EF - gap) / kT),
            Nv * fermi_integral(-EF / kT))


def vacancies(EF, P):
    cost = g_red - 2 * (gap - EF) + 0.5 * kT * np.log(P / P0)
    return N_O / (1 + np.exp(cost / kT))


def ionised(EF, acceptors, depth):
    if depth is None:
        return acceptors
    return acceptors / (1 + np.exp((depth - EF) / kT))


def charge(EF, P, acceptors, depth=None):
    n, p = carriers(EF)
    return 2 * vacancies(EF, P) + p - n - ionised(EF, acceptors, depth)


def fixed_state(P, acceptors=A):
    """Fermi level that keeps the vacancy density at acceptors/2."""
    EF = brentq(lambda x: np.log(2 * vacancies(x, P) / acceptors),
                -1.0, gap + 1.0, xtol=1e-15)
    return carriers(EF)


def full_state(P, acceptors=A, depth=None):
    """Fermi level from full charge neutrality; returns n, p, V, EF."""
    EF = brentq(charge, -0.5, gap + 0.5, args=(P, acceptors, depth),
                xtol=1e-15)
    n, p = carriers(EF)
    return n, p, vacancies(EF, P), EF


def sigma_el(n, p):
    return e * (mu_n * n + mu_p * p)


def find_minimum(sigma_of_P):
    r = minimize_scalar(lambda x: sigma_of_P(np.exp(x)),
                        bounds=(np.log(1e-22), np.log(1e4)),
                        method="bounded", options={"xatol": 1e-8})
    return np.exp(r.x), r.fun


def close(a, b, tol):
    return abs(a / b - 1) < tol


# ---------- derived formulas ----------
n_i = np.sqrt(Nc * Nv) * np.exp(-gap / (2 * kT))
K_red = N_O * Nc**2 * np.sqrt(P0) * np.exp(-g_red / kT)
V = A / 2
P_i = (K_red / (V * n_i**2))**2
P_min = P_i * (mu_n / mu_p)**2
sigma_min = 2 * e * n_i * np.sqrt(mu_n * mu_p)
n_star = n_i * np.sqrt(mu_p / mu_n)
p_star = n_i * np.sqrt(mu_n / mu_p)

# Position tolerance 1e-3: the formulas drop V/N_O = 1e-4, which enters squared.
# Value tolerance 1e-6: Boltzmann statistics err by about n/Nc.
P_num, s_num = find_minimum(lambda P: sigma_el(*fixed_state(P)))
assert close(s_num, sigma_min, 1e-6)
assert close(P_num, P_min, 1e-3)
n_num, p_num = fixed_state(P_num)
assert close(n_num, n_star, 1e-3) and close(p_num, p_star, 1e-3)
n_eq, p_eq = fixed_state(P_i)
assert close(n_eq, n_i, 1e-3) and close(p_eq, n_i, 1e-3)

# Reduction constant, whole curve and flank slopes
for factor in (1e-8, 1e-4, 1e-1, 1e2, 1e4, 1e8):
    P = P_min * factor
    n, p = fixed_state(P)
    assert close(V * n**2 * np.sqrt(P), K_red, 1e-3)
    assert close(sigma_el(n, p),
                 sigma_min * np.cosh(0.25 * np.log(factor)), 3e-4)
slopes = []
for factor in (1e-8, 1e8):
    P = P_min * factor
    hi, lo = (sigma_el(*fixed_state(P * s)) for s in (1.01, 1 / 1.01))
    slopes.append(np.log(hi / lo) / (2 * np.log(1.01)))
assert abs(slopes[0] + 0.25) < 1e-3 and abs(slopes[1] - 0.25) < 1e-3

# Ten times fewer vacancies: same value, position moved by a factor 100
P_ten, s_ten = find_minimum(lambda P: sigma_el(*fixed_state(P, A / 10)))
assert close(s_ten, s_num, 1e-6) and close(P_ten / P_num, 100, 1e-3)

# Full neutrality with few acceptors: value kept, position set by actual V
A_low = 1e15
P_low, s_low = find_minimum(lambda P: sigma_el(*full_state(P, A_low)[:2]))
V_low = (A_low + n_star - p_star) / 2
assert close(s_low, sigma_min, 1e-6)
assert close(P_low, (K_red / (V_low * n_star**2))**2, 1e-3)

# Too few acceptors: the minimum cannot be reached at any pressure
A_tiny = 1e13
A_needed = p_star - n_star
assert A_tiny < A_needed < A_low
s_tiny = [sigma_el(*full_state(P, A_tiny)[:2])
          for P in np.logspace(-10, 12, 45)]
p_lim = A_tiny / 2 + np.sqrt(A_tiny**2 / 4 + n_i**2)
s_lim = sigma_el(n_i**2 / p_lim, p_lim)
assert np.all(np.diff(s_tiny) < 0) and close(s_tiny[-1], s_lim, 1e-3)
assert s_tiny[-1] > 1.05 * sigma_min

# Deep acceptor level that traps holes
P_trap, s_trap = find_minimum(
    lambda P: sigma_el(*full_state(P, A, trap_depth)[:2]))
ratio_neutral = p_star / Nv * np.exp(trap_depth / kT)
neutral_min = ratio_neutral / (1 + ratio_neutral)
V_trap = (A * (1 - neutral_min) + n_star - p_star) / 2
assert close(s_trap, sigma_min, 1e-6)
assert close(P_trap, (K_red / (V_trap * n_star**2))**2, 1e-3)
V_air = full_state(P_air)[2]
V_air_trap = full_state(P_air, A, trap_depth)[2]

# Ionic conduction and total conductivity
sigma_ion = 2 * e * mu_v * V


def sigma_total(P):
    n, p, vac, _ = full_state(P)
    return sigma_el(n, p) + 2 * e * mu_v * vac


P_tot, s_tot = find_minimum(sigma_total)
s_tot_formula = (e * mu_v * A
                 + 2 * e * n_i * np.sqrt((mu_n + mu_v) * (mu_p - mu_v)))
P_tot_formula = P_i * ((mu_n + mu_v) / (mu_p - mu_v))**2
assert close(s_tot, s_tot_formula, 1e-6)
assert close(P_tot, P_tot_formula, 2e-3)
u_cross = np.arccosh(sigma_ion / sigma_min)
P_cross_low, P_cross_high = P_min * np.exp(np.array([-4, 4]) * u_cross)
for P in (P_cross_low, P_cross_high):
    assert close(sigma_el(*fixed_state(P)), sigma_ion, 1e-3)

# Screening length: closed form against the derivative of the charge density
EF_min = full_state(P_min)[3]
step = 1e-5
dQ = (charge(EF_min - step, P_min, A)
      - charge(EF_min + step, P_min, A)) / (2 * step) * 1e6
L_num = np.sqrt(eps_r * const.epsilon_0 / (e * dQ)) * 1e9
L_screen = np.sqrt(eps_r * const.epsilon_0 * kT / (e * 4 * V * 1e6)) * 1e9
assert close(L_num, L_screen, 1e-3)

# Other sizes
gap_factor = np.exp(0.1 / (2 * kT))
n_i_use = (np.sqrt(Nc * Nv) * (T_use / T)**1.5
           * np.exp(-gap_use / (2 * kB * T_use)))
width = np.exp(4 * np.arccosh(2.0))
assert close(sigma_el(*fixed_state(P_min * width)), 2 * sigma_min, 1e-3)

# ---------- printed numbers ----------
print(f"temperature {T:.0f} K, kT = {kT:.5f} eV")
print(f"gap {gap} eV, Nc = Nv = {Nc:.2e} cm^-3")
print(f"mobilities n, p, vacancy: {mu_n}, {mu_p}, {mu_v} cm^2/Vs")
print(f"acceptors {A:.1e}, vacancies {V:.1e}, O sites {N_O:.1e} cm^-3")
print(f"reduction free energy {g_red} eV at P0 = {P0:.0f} Torr")
print(f"K_red = {K_red:.4e} cm^-9 Torr^0.5")
print(f"n_i = {n_i:.4e} cm^-3")
print(f"P_i (n = p) = {P_i:.4e} Torr")
print(f"P_min formula = {P_min:.4e} Torr")
print(f"P_min numerical = {P_num:.4e} Torr")
print(f"P_min formula = {P_min * const.torr:.4e} Pa")
print(f"sigma_min formula = {sigma_min:.6e} S/cm")
print(f"sigma_min numerical = {s_num:.6e} S/cm")
print(f"sigma_min formula = {sigma_min * 100:.4e} S/m")
print(f"at minimum: n = {n_star:.4e}, p = {p_star:.4e} cm^-3")
print(f"sigma(P_i)/sigma_min = {sigma_el(n_i, n_i) / sigma_min:.4f}")
print("numerical curve: P/P_min, n (cm^-3), p (cm^-3), sigma_el (S/cm)")
for factor in (1e-8, 1e-4, 1.0, 1e4, 1e8):
    n, p = fixed_state(P_min * factor)
    print(f"  {factor:.0e}  {n:.3e}  {p:.3e}  {sigma_el(n, p):.3e}")
print(f"flank slopes at 1e-8, 1e8 P_min: {slopes[0]:.4f}, {slopes[1]:.4f}")
print(f"sigma doubles at P_min times or over {width:.1f}")
print(f"A/10: P_min ratio {P_ten / P_num:.2f}, "
      f"sigma ratio {s_ten / s_num:.6f}")
print(f"acceptors needed to reach minimum: {A_needed:.3e} cm^-3")
print(f"A = {A_tiny:.0e} cm^-3: lowest sigma/sigma_min = "
      f"{s_tiny[-1] / sigma_min:.4f}")
print(f"ionic conductivity = {sigma_ion:.4e} S/cm")
print(f"ionic / electronic minimum = {sigma_ion / sigma_min:.1f}")
print(f"electronic = ionic at {P_cross_low:.2e} and {P_cross_high:.2e} Torr")
print(f"total minimum = {s_tot:.5e} S/cm at {P_tot:.3e} Torr")
print(f"total: position / electronic position = {P_tot / P_num:.4f}")
print(f"trap level {trap_depth} eV: neutral acceptors at minimum = "
      f"{100 * neutral_min:.2f} %")
print(f"trap: P_min ratio {P_trap / P_num:.4f}, "
      f"sigma ratio {s_trap / s_num:.6f}")
print(f"V/(A/2) at {P_air:.0f} Torr: no trap {V_air / V:.4f}, "
      f"trap {V_air_trap / V:.4f}")
print(f"degeneracy measure p/Nv at minimum = {p_star / Nv:.2e}")
print(f"gap smaller by 0.1 eV: sigma_min times {gap_factor:.3f}")
print(f"screening length = {L_screen:.2f} nm (eps_r = {eps_r:.0f}), "
      f"film {film_nm:.0f} nm")
print(f"n_i at {T_use:.0f} K, gap {gap_use} eV = {n_i_use:.2e} cm^-3")
print("success")
```

Running it gives:

```
temperature 1000 K, kT = 0.08617 eV
gap 2.6 eV, Nc = Nv = 1.20e+21 cm^-3
mobilities n, p, vacancy: 0.12, 0.06, 0.0005 cm^2/Vs
acceptors 1.0e+19, vacancies 5.0e+18, O sites 5.0e+22 cm^-3
reduction free energy 4.6 eV at P0 = 760 Torr
K_red = 1.3024e+43 cm^-9 Torr^0.5
n_i = 3.3688e+14 cm^-3
P_i (n = p) = 5.2687e-10 Torr
P_min formula = 2.1075e-09 Torr
P_min numerical = 2.1070e-09 Torr
P_min formula = 2.8097e-07 Pa
sigma_min formula = 9.159594e-06 S/cm
sigma_min numerical = 9.159593e-06 S/cm
sigma_min formula = 9.1596e-04 S/m
at minimum: n = 2.3821e+14, p = 4.7641e+14 cm^-3
sigma(P_i)/sigma_min = 1.0607
numerical curve: P/P_min, n (cm^-3), p (cm^-3), sigma_el (S/cm)
  1e-08  2.382e+16  4.764e+12  4.580e-04
  1e-04  2.382e+15  4.764e+13  4.625e-05
  1e+00  2.382e+14  4.764e+14  9.160e-06
  1e+04  2.382e+13  4.764e+15  4.626e-05
  1e+08  2.382e+12  4.764e+16  4.580e-04
flank slopes at 1e-8, 1e8 P_min: -0.2499, 0.2499
sigma doubles at P_min times or over 194.0
A/10: P_min ratio 100.02, sigma ratio 1.000000
acceptors needed to reach minimum: 2.382e+14 cm^-3
A = 1e+13 cm^-3: lowest sigma/sigma_min = 1.0555
ionic conductivity = 8.0109e-04 S/cm
ionic / electronic minimum = 87.5
electronic = ionic at 2.25e-18 and 1.97e+00 Torr
total minimum = 8.10229e-04 S/cm at 2.161e-09 Torr
total: position / electronic position = 1.0254
trap level 1.0 eV: neutral acceptors at minimum = 4.17 %
trap: P_min ratio 1.0890, sigma ratio 1.000000
V/(A/2) at 150 Torr: no trap 0.9757, trap 0.1101
degeneracy measure p/Nv at minimum = 3.97e-07
gap smaller by 0.1 eV: sigma_min times 1.786
screening length = 4.88 nm (eps_r = 100), film 20 nm
n_i at 350 K, gap 3.0 eV = 6.26e-02 cm^-3
success
```
